# Ballistic Thermionic Emission in d Dimensions and Its Temperature Prefactor: verification in Python

```python
"""Ballistic thermionic emission in d dimensions.

Result under test (barrier >> kT):
    J_d = (g q k T / h) * lam**(-(d-1)) * exp(-barrier / kT),
    lam = h / sqrt(2 pi m k T),  hence a prefactor T**((d+1)/2).
J_d     : one-way current per unit (d-1)-dimensional cross-section
barrier : lowest carrier energy at the barrier top minus the Fermi level
g       : spin degeneracy, m : effective mass, q : elementary charge
All internal quantities are in SI units; energies are in joules.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.constants import h, hbar, k, e as q, m_e, epsilon_0, pi

g = 2
mass = 0.041 * m_e          # rough value for InGaAs
barrier = 0.20 * q          # rough value for a metal contact to n-InGaAs
high_barrier = 0.80 * q     # used in tests of the Boltzmann limit
T_cold, T_hot = 200.0, 300.0
permittivity = 13.9 * epsilon_0
doping = 1e22               # m^-3
kane = 1.2 / q              # non-parabolicity, 1/J, rough
mobility = 1.0              # m^2/Vs, rough
drift = 1e-4 * q            # fall of barrier per kelvin, rough
width = 10e-9               # well thickness and wire side
kT = k * T_hot


def wavelength(T, m=mass):
    return h / np.sqrt(2 * pi * m * k * T)


def emission(d, T, phi, m=mass):
    """Derived formula."""
    return g*q*k*T/h * wavelength(T, m)**(1 - d) * np.exp(-phi/(k*T))


def momentum_mesh(d, p_low, p_high, p_side, nodes):
    """Normal momentum in [p_low, p_high], transverse in [-p_side, p_side]."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    normal = p_low + (x + 1) * (p_high - p_low) / 2
    side = np.linspace(-p_side, p_side, nodes + 1)
    step = side[1] - side[0]
    mesh = np.meshgrid(normal, *([side] * (d - 1)), indexing="ij")
    shape = (nodes,) + (1,) * (d - 1)
    weight = (w * (p_high - p_low) / 2).reshape(shape) * step**(d - 1)
    return mesh[0], sum(c**2 for c in mesh), weight


def current_by_quadrature(d, T, phi, m=mass, alpha=0.0, nodes=60):
    """Definition: sum of v_x times Fermi occupation over outgoing states."""
    p_max = 7.5 * np.sqrt(2 * m * k * T_hot)
    px, p2, weight = momentum_mesh(d, 0.0, p_max, p_max, nodes)
    energy = p2 / (2 * m)
    if alpha:
        energy = (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)
    speed = px / (m * (1 + 2 * alpha * energy))
    occupation = 1 / (np.exp((phi + energy) / (k * T)) + 1)
    return g * q / h**d * np.sum(weight * speed * occupation)


# --- prefactor, exponent and Fermi statistics
exponent = {}
for d in (1, 2, 3):
    for T in (T_cold, T_hot):
        ratio = current_by_quadrature(d, T, high_barrier) \
            / emission(d, T, high_barrier)
        assert abs(ratio - 1) < 1e-8
    pre = [current_by_quadrature(d, T, high_barrier)
           * np.exp(high_barrier / (k * T)) for T in (T_cold, T_hot)]
    exponent[d] = np.log(pre[1] / pre[0]) / np.log(T_hot / T_cold)
    assert abs(exponent[d] - (d + 1) / 2) < 1e-6
    for phi in (kT, barrier):
        z = mp.exp(-phi / kT)
        fermi = float(mp.re(-mp.polylog(mp.mpf(d + 1) / 2, -z)) / z)
        ratio = current_by_quadrature(d, T_hot, phi) / emission(d, T_hot, phi)
        assert abs(ratio / fermi - 1) < 1e-6
degeneracy = {d: current_by_quadrature(d, T_hot, barrier)
              / emission(d, T_hot, barrier) - 1 for d in (1, 2, 3)}
for d in (1, 2, 3):
    first_order = -np.exp(-barrier / kT) / 2**((d + 1) / 2)
    assert abs(degeneracy[d] / first_order - 1) < 1e-2
grid_shift = abs(current_by_quadrature(3, T_hot, barrier, nodes=40)
                 / current_by_quadrature(3, T_hot, barrier) - 1)
assert grid_shift < 1e-6

# --- band shape along the current drops out: cosine band from -1 to 3 eV


def cosine_angle(energy):
    return np.arccos(1 - (energy / q + 1) / 2)


def cosine_flux(angle):
    energy = q * (-1 + 2 * (1 - np.cos(angle)))
    return 2 * q * np.sin(angle) / (np.exp(energy / kT) + 1) / kT


integral = quad(cosine_flux, cosine_angle(barrier),
                cosine_angle(barrier + 40 * kT), epsabs=0, epsrel=1e-10)[0]
cosine_current = g * q * kT / h * integral
channel_current = g * q * kT / h * np.log1p(np.exp(-barrier / kT))
assert abs(cosine_current / channel_current - 1) < 1e-8

# --- fixed density: emission over a step of height phi above the band edge
step_height = 0.10 * q
velocity = {}
for d in (1, 2, 3):
    for T in (T_cold, T_hot):
        p_side = 7.5 * np.sqrt(2 * mass * kT)
        p_low = np.sqrt(2 * mass * step_height)
        px, p2, w = momentum_mesh(d, p_low, np.hypot(p_low, p_side),
                                  p_side, 60)
        flux = np.sum(w * px / mass * np.exp(-p2 / (2 * mass * k * T)))
        px, p2, w = momentum_mesh(d, 0.0, p_side, p_side, 60)
        density = 2 * np.sum(w * np.exp(-p2 / (2 * mass * k * T)))
        velocity[d, T] = flux / density * np.exp(step_height / (k * T))
        expected = np.sqrt(k * T / (2 * pi * mass))
        assert abs(velocity[d, T] / expected - 1) < 1e-8
density_exponent = {d: np.log(velocity[d, T_hot] / velocity[d, T_cold])
                    / np.log(T_hot / T_cold) for d in (1, 2, 3)}

# --- square wire with hard walls: explicit sum of channels against bulk
lam = wavelength(T_hot)
wire_ratio = {}
for side in (10e-9, 100e-9, 1000e-9):
    n = np.arange(1, 2001)
    modes = np.sum(np.exp(-h**2 * n**2 / (8 * mass * side**2 * kT)))
    wire_ratio[side] = (
        current_by_quadrature(1, T_hot, high_barrier) * modes**2
        / (current_by_quadrature(3, T_hot, high_barrier) * side**2))
    if side > 50e-9:
        assert abs(wire_ratio[side] / (1 - lam/(2*side))**2 - 1) < 1e-7

# --- barrier read from a plot of ln(J/T^2) against 1/T
apparent = {}
for d in (1, 2, 3):
    y = [np.log(current_by_quadrature(d, T, barrier) / T**2)
         for T in (T_cold, T_hot)]
    apparent[d] = -k * (y[1] - y[0]) / (1 / T_hot - 1 / T_cold)
    rule = barrier - (3 - d) * k * np.sqrt(T_cold * T_hot) / 2
    assert abs(apparent[d] - rule) < 3e-4 * q

# --- linear drift of the barrier: prefactor changes, exponent does not
for d in (1, 2, 3):
    drifting = [current_by_quadrature(d, T, high_barrier - drift * T)
                * np.exp(high_barrier / (k * T)) for T in (T_cold, T_hot)]
    slope = np.log(drifting[1] / drifting[0]) / np.log(T_hot / T_cold)
    assert abs(slope - (d + 1) / 2) < 1e-6
drift_factor = drifting[1] / pre[1]
assert abs(drift_factor / np.exp(drift / k) - 1) < 1e-6

# --- non-parabolic band
kane_factor = {d: current_by_quadrature(d, T_hot, high_barrier, alpha=kane)
               / current_by_quadrature(d, T_hot, high_barrier)
               for d in (1, 2, 3)}
assert abs(kane_factor[1] - 1) < 1e-6
assert abs(kane_factor[3] - (1 + 2 * kane * kT)) < 1e-6

# --- contact field, image-force lowering, tunnelling near the top (bulk)


def band_bending(T, bias):
    edge_density = g / wavelength(T)**3
    return barrier - k * T * np.log(edge_density / doping) + q * bias


def contact_field(T, bias):
    return np.sqrt(2*doping*(band_bending(T, bias) - k*T) / permittivity)


def image_lowering(field):
    return q * np.sqrt(q * field / (4 * pi * permittivity))


theta, theta_weight = np.polynomial.legendre.leggauss(100)
theta, theta_weight = theta * pi / 2, theta_weight * pi / 2


def tunnel_exponent(depth, field):
    """Twice the semiclassical action at energy 'depth' below the top."""
    image, force = q**2 / (16 * pi * permittivity), q * field
    below = 2 * np.sqrt(image * force) + depth
    half = np.sqrt(below**2 - 4 * image * force) / (2 * force)
    x = below / (2 * force) + half * np.sin(theta)
    area = np.sum(theta_weight * (half*np.cos(theta))**2 * np.sqrt(force/x))
    return 2 * np.sqrt(2 * mass) / hbar * area


def top_quantum(field):
    """hbar times the frequency of the inverted parabola at the top."""
    x_top = np.sqrt(q / (16 * pi * permittivity * field))
    curvature = q**2 / (8 * pi * permittivity * x_top**3)
    return hbar * np.sqrt(curvature / mass)


def quantum_factor(T, bias):
    """Current with smooth transmission over current with a sharp step."""
    field, thermal = contact_field(T, bias), k * T
    omega = top_quantum(field)
    under = quad(lambda t: np.exp(t - np.logaddexp(
        0, tunnel_exponent(t * thermal, field))), 0,
        band_bending(T, bias) / thermal, limit=200)[0]
    over = quad(lambda t: np.exp(-t) / (1 + np.exp(
        -2 * pi * t * thermal / omega)), 0, 40)[0]
    return under + over


field_0, field_1 = contact_field(T_hot, 0), contact_field(T_hot, 1)
small = 1e-5 * q
assert abs(tunnel_exponent(small, field_0)
           / (2 * pi * small / top_quantum(field_0)) - 1) < 1e-2
quantum_hot, quantum_cold = quantum_factor(T_hot, 0), quantum_factor(T_cold, 0)
quantum_bias = quantum_factor(T_hot, 1)
exponent_shift = np.log(quantum_hot/quantum_cold) / np.log(T_hot/T_cold)
lowering_0, lowering_1 = image_lowering(field_0), image_lowering(field_1)
thermal_layer = kT / (q * field_0)
free_path = np.sqrt(8 * kT / (pi * mass)) * mobility * mass / q
confinement = h**2 / (8 * mass * width**2)

# --- prefactors and currents, all from quadrature
free_constant = current_by_quadrature(3, T_hot, high_barrier, m=m_e) \
    * np.exp(high_barrier / kT) / T_hot**2
assert abs(free_constant / (4*pi*q*m_e*k**2/h**3) - 1) < 1e-8
A = {d: current_by_quadrature(d, T_hot, high_barrier)
     * np.exp(high_barrier / kT) / T_hot**((d + 1) / 2) for d in (1, 2, 3)}
J = {(d, T): current_by_quadrature(d, T, barrier)
     for d in (1, 2, 3) for T in (T_cold, T_hot)}

print(f"mass {mass/m_e:.3f} m_e, barrier {barrier/q:.2f} eV, g = {g}")
print(f"relative permittivity {permittivity/epsilon_0:.1f}, "
      f"doping {doping*1e-6:.1e} cm^-3")
print(f"kT at {T_hot:.0f} K: {kT/q*1e3:.2f} meV; barrier/kT {barrier/kT:.3f}")
print(f"exp(-barrier/kT) at {T_hot:.0f} K: {np.exp(-barrier/kT):.3e}")
print(f"thermal wavelength at {T_hot:.0f} K: {lam*1e9:.2f} nm")
for d in (1, 2, 3):
    print(f"d={d}: prefactor exponent from quadrature {exponent[d]:.5f}")
for d in (1, 2, 3):
    print(f"d={d}: exponent at fixed density {density_exponent[d]:.5f}")
print(f"A_3, free-electron mass: {free_constant*1e-4:.2f} A/(cm^2 K^2)")
print(f"A_3, example mass: {A[3]*1e-4:.3f} A/(cm^2 K^2)")
print(f"A_2, example mass: {A[2]*1e3:.3f} nA/(um K^1.5)")
print(f"A_1, any mass: {A[1]*1e9:.3f} nA/K")
for T in (T_cold, T_hot):
    print(f"{T:.0f} K bulk contact: {J[3, T]*1e-4:.4g} A/cm^2")
    print(f"{T:.0f} K well edge: {J[2, T]*1e3:.4g} nA/um")
    print(f"{T:.0f} K single-channel wire: {J[1, T]*1e9:.4g} nA")
for d in (1, 2, 3):
    print(f"d={d}: current ratio hot/cold {J[d, T_hot]/J[d, T_cold]:.2f}, "
          f"prefactor part {(T_hot/T_cold)**exponent[d]:.3f}")
for d in (1, 2, 3):
    print(f"d={d}: barrier read from ln(J/T^2) plot {apparent[d]/q*1e3:.1f} meV")
for side, value in wire_ratio.items():
    print(f"wire {side*1e9:.0f} nm: channel sum / bulk law {value:.4f}")
print(f"relative shift, 40 to 60 momentum nodes: {grid_shift:.1e}")
print("Neglected effects (300 K unless stated):")
for d in (1, 2, 3):
    print(f"d={d}: degeneracy changes current by {degeneracy[d]*100:.4f} %")
print(f"non-parabolicity {kane*q:.1f} /eV: factor {kane_factor[3]:.3f} (d=3), "
      f"{kane_factor[2]:.3f} (d=2)")
print(f"contact field: {field_0*1e-8:.4f} MV/cm at 0 V, "
      f"{field_1*1e-8:.4f} MV/cm at 1 V reverse")
print(f"image lowering: {lowering_0/q*1e3:.1f} meV at 0 V, "
      f"{lowering_1/q*1e3:.1f} meV at 1 V reverse")
print(f"current factor from that change: "
      f"{np.exp((lowering_1-lowering_0)/kT):.2f}")
print(f"barrier-top factor in a uniform field, without reflection at the metal, 0 V: {quantum_hot:.3f} at 300 K, "
      f"{quantum_cold:.3f} at 200 K")
print(f"shift of the apparent exponent from this factor alone: {exponent_shift:.3f}")
print(f"barrier-top factor in a uniform field, without reflection at the metal, 1 V reverse: {quantum_bias:.3f}")
print(f"mobility {mobility*1e4:.0f} cm2/Vs: mean free path "
      f"{free_path*1e9:.0f} nm")
print(f"distance for a fall of kT in a uniform contact field: {thermal_layer*1e9:.1f} nm")
print(f"scattering factor, rough, with the mean free path as backscattering length: {free_path/(free_path+thermal_layer):.3f}")
print(f"barrier drift {drift/q*1e3:.2f} meV/K: prefactor times "
      f"{drift_factor:.2f}")
print(f"hard-wall confinement, {width*1e9:.0f} nm: {confinement/q*1e3:.1f} meV "
      f"per direction")
print(f"current factor if alignment is kept: {np.exp(-confinement/kT):.4f} "
      f"(well), {np.exp(-2*confinement/kT):.6f} (wire)")
print(f"second subband / first: {np.exp(-3*confinement/kT):.1e} (well), "
      f"{2*np.exp(-3*confinement/kT):.1e} (wire)")
print(f"well: factor from heavier subband mass, rough "
      f"{np.sqrt(1+2*kane*confinement):.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
mass 0.041 m_e, barrier 0.20 eV, g = 2
relative permittivity 13.9, doping 1.0e+16 cm^-3
kT at 300 K: 25.85 meV; barrier/kT 7.736
exp(-barrier/kT) at 300 K: 4.367e-04
thermal wavelength at 300 K: 21.25 nm
d=1: prefactor exponent from quadrature 1.00000
d=2: prefactor exponent from quadrature 1.50000
d=3: prefactor exponent from quadrature 2.00000
d=1: exponent at fixed density 0.50000
d=2: exponent at fixed density 0.50000
d=3: exponent at fixed density 0.50000
A_3, free-electron mass: 120.17 A/(cm^2 K^2)
A_3, example mass: 4.927 A/(cm^2 K^2)
A_2, example mass: 18.138 nA/(um K^1.5)
A_1, any mass: 6.677 nA/K
200 K bulk contact: 1.798 A/cm^2
200 K well edge: 0.4681 nA/um
200 K single-channel wire: 0.01218 nA
300 K bulk contact: 193.6 A/cm^2
300 K well edge: 41.15 nA/um
300 K single-channel wire: 0.8745 nA
d=1: current ratio hot/cold 71.77, prefactor part 1.500
d=2: current ratio hot/cold 87.90, prefactor part 1.837
d=3: current ratio hot/cold 107.66, prefactor part 2.250
d=1: barrier read from ln(J/T^2) plot 179.0 meV
d=2: barrier read from ln(J/T^2) plot 189.5 meV
d=3: barrier read from ln(J/T^2) plot 200.0 meV
wire 10 nm: channel sum / bulk law 0.0037
wire 100 nm: channel sum / bulk law 0.7988
wire 1000 nm: channel sum / bulk law 0.9789
relative shift, 40 to 60 momentum nodes: 4.2e-15
Neglected effects (300 K unless stated):
d=1: degeneracy changes current by -0.0218 %
d=2: degeneracy changes current by -0.0154 %
d=3: degeneracy changes current by -0.0109 %
non-parabolicity 1.2 /eV: factor 1.062 (d=3), 1.023 (d=2)
contact field: 0.0158 MV/cm at 0 V, 0.0534 MV/cm at 1 V reverse
image lowering: 12.8 meV at 0 V, 23.5 meV at 1 V reverse
current factor from that change: 1.51
barrier-top factor in a uniform field, without reflection at the metal, 0 V: 1.053 at 300 K, 1.192 at 200 K
shift of the apparent exponent from this factor alone: -0.307
barrier-top factor in a uniform field, without reflection at the metal, 1 V reverse: 1.421
mobility 10000 cm2/Vs: mean free path 124 nm
distance for a fall of kT in a uniform contact field: 16.4 nm
scattering factor, rough, with the mean free path as backscattering length: 0.883
barrier drift 0.10 meV/K: prefactor times 3.19
hard-wall confinement, 10 nm: 91.7 meV per direction
current factor if alignment is kept: 0.0288 (well), 0.000829 (wire)
second subband / first: 2.4e-05 (well), 4.8e-05 (wire)
well: factor from heavier subband mass, rough 1.105
ALL CHECKS PASSED
```
